# What discarding unbroken capacitors does to a Weibull lifetime fit: a program that tests the result

```python
"""Bias from discarding unbroken capacitors in a Weibull life test.

Lifetimes t: F(t) = 1 - exp(-(t/eta)^beta), slope beta known, scale eta unknown.
The test stops at t_end; c = (t_end/eta)^beta.
Result under test: failures fitted as if they were a complete sample give,
for infinitely many capacitors, eta * (1 - c/(exp(c)-1))^(1/beta) < eta.
Also tested: the censored fit (survivors kept) and the truncated fit
(failures only, with density conditional on t < t_end) are both consistent.
Times in hours, fields in MV/cm, lengths in nm, energies in eV unless noted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import weibull_min

rng = np.random.default_rng(7)
nodes, weights = np.polynomial.legendre.leggauss(400)
prob_nodes, prob_weights = (nodes + 1) / 2, weights / 2


def naive_ratio(c, beta):
    """Derived large-sample ratio of the naive fit to the true scale."""
    return (1 - c / np.expm1(c)) ** (1 / beta)


def expected_loglik(mode, beta, eta, t_end):
    """Mean log-likelihood per capacitor as a function of ln(trial/eta)."""
    frac = weibull_min.cdf(t_end, beta, scale=eta)
    times = weibull_min.ppf(prob_nodes * frac, beta, scale=eta)

    def value(x):
        s = eta * np.exp(x)
        total = frac * (prob_weights @ weibull_min.logpdf(times, beta, scale=s))
        if mode == "censored":
            total += (1 - frac) * weibull_min.logsf(t_end, beta, scale=s)
        if mode == "truncated":
            total -= frac * weibull_min.logcdf(t_end, beta, scale=s)
        return total
    return value


def population_fit(mode, beta, eta, t_end):
    """Maximize the expected log-likelihood numerically; return fit/eta."""
    f = expected_loglik(mode, beta, eta, t_end)
    best = minimize_scalar(lambda x: -f(x), bounds=(-6, 4), method="bounded",
                           options={"xatol": 1e-9})
    return np.exp(best.x)


def fits(times, t_end, beta):
    """Naive and censored closed-form estimates from a set of lifetimes."""
    failed = times[times < t_end]
    total = np.sum(failed ** beta)
    survivors = len(times) - len(failed)
    return ((total / len(failed)) ** (1 / beta),
            ((total + survivors * t_end ** beta) / len(failed)) ** (1 / beta))


# Large-sample limits for several slopes and test lengths
for b, c_try in [(0.8, 0.3), (2.0, 0.64), (3.0, 2.5)]:
    end = 100 * c_try ** (1 / b)
    assert np.isclose(population_fit("naive", b, 100, end),
                      naive_ratio(c_try, b), rtol=1e-5)
    assert abs(population_fit("censored", b, 100, end) - 1) < 1e-5
    assert abs(population_fit("truncated", b, 100, end) - 1) < 1e-4

# Worked example: rough typical values for an SiO2 interlayer capacitor
beta, eta, t_end, lot_size = 2.0, 100.0, 80.0, 20
thickness, field, temp = 20.0, 7.5, 398.0
voltage = field * 0.1 * thickness
c = (t_end / eta) ** beta
frac = -np.expm1(-c)
mean_u = 1 - c / np.expm1(c)
limit = eta * naive_ratio(c, beta)
print(f"SiO2 thickness: {thickness:.0f} nm; stress field: {field} MV/cm")
print(f"stress voltage: {voltage:.1f} V; temperature: {temp:.0f} K")
print(f"slope beta: {beta}; true eta: {eta:.0f} h; test end: {t_end:.0f} h")
print(f"c = (T/eta)^beta: {c:.4f}; fraction failed: {frac:.4f}")
print(f"m(c), mean of u among failures: {mean_u:.4f}")
print(f"naive limit: {limit:.2f} h = {limit * 3600:.3e} s")
print(f"true eta in seconds: {eta * 3600:.3e} s")
print(f"naive limit / true eta: {limit / eta:.4f}")

# One lot, rounded so that it can be recomputed by hand
lot = np.sort(np.round(eta * rng.weibull(beta, lot_size), 1))
failed = lot[lot < t_end]
survivors = lot_size - len(failed)
assert len(failed) > 0 and survivors > 0
lot_naive, lot_cens = fits(lot, t_end, beta)
direct_naive = minimize_scalar(
    lambda x: -np.sum(weibull_min.logpdf(failed, beta, scale=np.exp(x))),
    bounds=(2, 8), method="bounded", options={"xatol": 1e-9})
direct_cens = minimize_scalar(
    lambda x: -np.sum(weibull_min.logpdf(failed, beta, scale=np.exp(x)))
    - survivors * weibull_min.logsf(t_end, beta, scale=np.exp(x)),
    bounds=(2, 8), method="bounded", options={"xatol": 1e-9})
assert np.isclose(np.exp(direct_naive.x), lot_naive, rtol=1e-5)
assert np.isclose(np.exp(direct_cens.x), lot_cens, rtol=1e-5)
assert lot_naive < lot_cens
mean_power = np.mean(failed ** beta)
half_power = t_end ** beta / 2
print(f"simulated lot: {lot_size} tested, {len(failed)} failed, "
      f"{survivors} survived")
for start in range(0, len(failed), 8):
    print("failure times (h):", *[f"{t:.1f}" for t in failed[start:start + 8]])
print(f"sum of t^2 over failures: {np.sum(failed ** beta):.2f} h^2")
print(f"survivor term (n-r)T^2: {survivors * t_end ** beta:.2f} h^2")
print(f"lot, naive fit: {lot_naive:.2f} h; censored fit: {lot_cens:.2f} h")
print(f"lot mean t^2: {mean_power:.2f} h^2; T^2/2: {half_power:.2f} h^2")
if mean_power < half_power:
    theta = brentq(lambda q: q - t_end ** beta / np.expm1(t_end ** beta / q)
                   - mean_power, mean_power, 1e6 * t_end ** beta)
    lot_trunc = theta ** (1 / beta)

    def trunc_loglik(s):
        return (np.sum(weibull_min.logpdf(failed, beta, scale=s))
                - len(failed) * weibull_min.logcdf(t_end, beta, scale=s))
    assert trunc_loglik(lot_trunc) > trunc_loglik(0.9 * lot_trunc)
    assert trunc_loglik(lot_trunc) > trunc_loglik(1.1 * lot_trunc)
    print(f"lot, truncated fit: {lot_trunc:.2f} h")
else:
    print("lot, truncated fit: no finite maximum")

# A lot of late failures has no finite truncated-likelihood maximum
late = np.array([50.0, 70.0, 75.0])
assert np.mean(late ** beta) > half_power
late_values = [np.sum(weibull_min.logpdf(late, beta, scale=s))
               - len(late) * weibull_min.logcdf(t_end, beta, scale=s)
               for s in np.geomspace(20, 8000, 200)]
assert np.all(np.diff(late_values) > 0)

# Many small lots: the bias in eta^beta is the same for every failure count
many = eta * rng.weibull(beta, (40000, lot_size))
is_failed = many < t_end
count = is_failed.sum(axis=1)
keep = count > 0
power_sum = np.where(is_failed, many ** beta, 0).sum(axis=1)[keep]
count = count[keep]
power_mean = power_sum / count
assert np.isclose(power_mean.mean(), eta ** beta * mean_u, rtol=0.01)
for r in (5, 9, 13):
    assert np.isclose(power_mean[count == r].mean(),
                      eta ** beta * mean_u, rtol=0.05)
small_naive = power_mean ** (1 / beta)
small_cens = ((power_sum + (lot_size - count) * t_end ** beta)
              / count) ** (1 / beta)
print(f"40000 lots of {lot_size}, naive: mean {small_naive.mean():.1f} h, "
      f"sd {small_naive.std():.1f} h")
print(f"same lots, censored: mean {small_cens.mean():.1f} h, "
      f"sd {small_cens.std():.1f} h")
print(f"lots with no finite truncated fit: "
      f"{100 * np.mean(power_mean >= half_power):.1f} %")

# Growing sample: convergence, but to the wrong value
for n in (100, 10000, 1000000):
    big = eta * rng.weibull(beta, n)
    big_naive, big_cens = fits(big, t_end, beta)
    print(f"n = {n}: naive {big_naive:.2f} h, censored {big_cens:.2f} h")
assert np.isclose(big_naive, limit, rtol=0.004)
assert np.isclose(big_cens, eta, rtol=0.004)

# Fixed-slope probability plot made from the failures alone
ordered = np.sort(big[big < t_end])
ranks = (np.arange(1, len(ordered) + 1) - 0.3) / (len(ordered) + 0.4)
plot_fit = np.exp(np.mean(np.log(ordered)
                          - np.log(-np.log1p(-ranks)) / beta))
integral = quad(lambda p: np.log(-np.log1p(-p * frac)), 0, 1)[0]
plot_limit = eta * np.exp((np.euler_gamma + integral) / beta)
assert np.isclose(plot_fit, plot_limit, rtol=0.005) and plot_limit < eta
print(f"failures-only probability plot, limit: {plot_limit:.2f} h")

# Information on ln(eta) per capacitor, from curvature of the likelihood
variance_u = 1 - c ** 2 * np.exp(c) / np.expm1(c) ** 2
step = 1e-3
for mode, info in [("censored", beta ** 2 * frac),
                   ("truncated", beta ** 2 * frac * variance_u)]:
    f = expected_loglik(mode, beta, eta, t_end)
    curvature = -(f(step) - 2 * f(0) + f(-step)) / step ** 2
    assert np.isclose(curvature, info, rtol=1e-3)
print(f"v, variance of u among failures: {variance_u:.5f}")
print(f"sample-size factor truncated/censored: {1 / variance_u:.1f}")

# Better films in the same test, then longer tests of the same film
ceiling = t_end * 2 ** (-1 / beta)
previous = 0
for life in (100, 200, 400, 800):
    value = life * naive_ratio((t_end / life) ** beta, beta)
    check = life * population_fit("naive", beta, life, t_end)
    assert np.isclose(value, check, rtol=1e-5)
    assert previous < check < ceiling
    previous = check
    print(f"true eta {life} h, test {t_end:.0f} h: naive limit {value:.2f} h")
print(f"ceiling T*2^(-1/beta): {ceiling:.2f} h")
for end in (100, 150, 200, 300):
    value = eta * naive_ratio((end / eta) ** beta, beta)
    assert np.isclose(value, eta * population_fit("naive", beta, eta, end),
                      rtol=1e-5)
    print(f"true eta {eta:.0f} h, test {end} h: naive limit {value:.2f} h")


# Sizes of neglected effects
def mixture_limits(assumed_slope, shares, scales):
    """Large-sample naive and censored fits for a mixture of Weibull laws."""
    total_frac, moment = 0.0, 0.0
    for share, scale in zip(shares, scales):
        part = weibull_min.cdf(t_end, beta, scale=scale)
        t = weibull_min.ppf(prob_nodes * part, beta, scale=scale)
        total_frac += share * part
        moment += share * part * (prob_weights @ t ** assumed_slope)
    kept = moment + (1 - total_frac) * t_end ** assumed_slope
    return ((moment / total_frac) ** (1 / assumed_slope),
            (kept / total_frac) ** (1 / assumed_slope))


field_slope, thickness_sd = 4.0, 0.2   # cm/MV and nm, rough typical values


def life_at_thickness(d):
    """Scale at constant voltage with life proportional to exp(-slope*field)."""
    return eta * np.exp(-field_slope * (10 * voltage / d - field))


z, wz = np.polynomial.hermite_e.hermegauss(25)
wz = wz / wz.sum()
mixed_scales = life_at_thickness(thickness + thickness_sd * z)
mix_naive, mix_cens = mixture_limits(beta, wz, mixed_scales)
mix_life = brentq(lambda t: wz @ np.exp(-(t / mixed_scales) ** beta)
                  - np.exp(-1), 10, 1000)
d_random = rng.normal(thickness, thickness_sd, 400000)
mc_times = life_at_thickness(d_random) * rng.weibull(beta, 400000)
mc_naive, mc_cens = fits(mc_times, t_end, beta)
assert np.isclose(mc_naive, mix_naive, rtol=0.01)
assert np.isclose(mc_cens, mix_cens, rtol=0.01)
assert np.isclose(np.quantile(mc_times, 1 - np.exp(-1)), mix_life, rtol=0.01)
print(f"thickness sd: {thickness_sd} nm; field slope: {field_slope} cm/MV")
print(f"thickness spread: true 63.2% life {mix_life:.1f} h")
print(f"  naive {mix_naive:.1f} h, censored {mix_cens:.1f} h")
for slope in (1.8, 2.2):
    a, b = mixture_limits(slope, [1.0], [eta])
    sa, sb = fits(big, t_end, slope)
    assert np.isclose(a, sa, rtol=0.005) and np.isclose(b, sb, rtol=0.005)
    print(f"assumed slope {slope}: naive {a:.1f} h, censored {b:.1f} h")
defects = 0.02
a, b = mixture_limits(beta, [1 - defects, defects], [eta, 1e-3])
with_defects = np.where(rng.random(len(big)) < defects, 1e-3, big)
sa, sb = fits(with_defects, t_end, beta)
assert np.isclose(a, sa, rtol=0.005) and np.isclose(b, sb, rtol=0.005)
print(f"{100 * defects:.0f} % early defects: naive {a:.1f} h, "
      f"censored {b:.1f} h")

k_ev = const.k / const.e
activation, use_temp = 0.8, 358.0      # eV and K, rough typical values
one_kelvin = np.exp(activation / k_ev * (1 / temp - 1 / (temp + 1)))
use_factor = np.exp(activation / k_ev * (1 / use_temp - 1 / temp))
print(f"activation energy: {activation} eV; oven 1 K too hot: "
      f"life / {one_kelvin:.3f}")
print(f"life factor from {temp:.0f} K to {use_temp:.0f} K: {use_factor:.1f}")

# Tunnelling current: triangular barrier, thermal supply of electrons
barrier, mass_ratio = 3.1, 0.42        # eV and electron masses, rough
force = field * 1e8 * const.e          # newton
mass = mass_ratio * const.m_e
kt = k_ev * temp
energy = np.linspace(-3, barrier, 60001)
exponent = (4 * np.sqrt(2 * mass) * ((barrier - energy) * const.e) ** 1.5
            / (3 * const.hbar * force))
integrand = np.logaddexp(0, -energy / kt) * np.exp(-exponent)
area_under = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(energy))
current = (const.e * const.m_e * kt * const.e ** 2 * area_under
           / (2 * np.pi ** 2 * const.hbar ** 3))       # A/m^2
phi = barrier * const.e
cold = (const.e * force ** 2 / (8 * np.pi * const.h * phi * mass_ratio)
        * np.exp(-4 * np.sqrt(2 * mass) * phi ** 1.5
                 / (3 * const.hbar * force)))
arg = np.pi * 2 * np.sqrt(2 * mass * phi) / (const.hbar * force) * const.k * temp
assert np.isclose(current, cold * arg / np.sin(arg), rtol=0.1)
charge = current * 1e-4 * t_end * 3600
under_oxide, conductivity = 1e-6, 1.4  # m and W/(m K), rough
heating = current * voltage * under_oxide / conductivity
print(f"barrier: {barrier} eV; tunnelling mass: {mass_ratio} m_e")
print(f"tunnelling current density: {current * 1e-4:.1e} A/cm2")
print(f"charge passed by test end: {charge:.1e} C/cm2")
print(f"self-heating across 1000 nm of oxide: {heating:.1e} K")
print("OK")
```

Running it gives:

```
SiO2 thickness: 20 nm; stress field: 7.5 MV/cm
stress voltage: 15.0 V; temperature: 398 K
slope beta: 2.0; true eta: 100 h; test end: 80 h
c = (T/eta)^beta: 0.6400; fraction failed: 0.4727
m(c), mean of u among failures: 0.2861
naive limit: 53.49 h = 1.926e+05 s
true eta in seconds: 3.600e+05 s
naive limit / true eta: 0.5349
simulated lot: 20 tested, 9 failed, 11 survived
failure times (h): 9.9 45.4 47.1 54.8 55.9 59.0 73.6 75.4
failure times (h): 75.9
sum of t^2 over failures: 30849.36 h^2
survivor term (n-r)T^2: 70400.00 h^2
lot, naive fit: 58.55 h; censored fit: 106.07 h
lot mean t^2: 3427.71 h^2; T^2/2: 3200.00 h^2
lot, truncated fit: no finite maximum
40000 lots of 20, naive: mean 53.2 h, sd 5.9 h
same lots, censored: mean 102.8 h, sd 18.5 h
lots with no finite truncated fit: 28.7 %
n = 100: naive 52.54 h, censored 97.07 h
n = 10000: naive 53.77 h, censored 102.25 h
n = 1000000: naive 53.48 h, censored 99.96 h
failures-only probability plot, limit: 59.64 h
v, variance of u among failures: 0.03345
sample-size factor truncated/censored: 29.9
true eta 100 h, test 80 h: naive limit 53.49 h
true eta 200 h, test 80 h: naive limit 55.81 h
true eta 400 h, test 80 h: naive limit 56.38 h
true eta 800 h, test 80 h: naive limit 56.52 h
ceiling T*2^(-1/beta): 56.57 h
true eta 100 h, test 100 h: naive limit 64.65 h
true eta 100 h, test 150 h: naive limit 85.73 h
true eta 100 h, test 200 h: naive limit 96.20 h
true eta 100 h, test 300 h: naive limit 99.94 h
thickness sd: 0.2 nm; field slope: 4.0 cm/MV
thickness spread: true 63.2% life 100.4 h
  naive 52.1 h, censored 96.8 h
assumed slope 1.8: naive 52.9 h, censored 103.5 h
assumed slope 2.2: naive 54.1 h, censored 97.3 h
2 % early defects: naive 52.4 h, censored 97.9 h
activation energy: 0.8 eV; oven 1 K too hot: life / 1.060
life factor from 398 K to 358 K: 13.5
barrier: 3.1 eV; tunnelling mass: 0.42 m_e
tunnelling current density: 1.1e-06 A/cm2
charge passed by test end: 3.2e-01 C/cm2
self-heating across 1000 nm of oxide: 1.2e-07 K
OK
```
